# Berg Balances for Reactive Sputtering and the Critical Pumping Speed: verification in Python

```python
"""Berg model of reactive sputtering: hysteresis under flow control.

Result under test: with pumping speed S and steady gas uptake G(p), the
steady state is unique for every flow when S exceeds
    S_c = max(-kT dG/dp)
        = (stick_t*area_t/r) * sqrt(kT/(2 pi m)) * max(-g'(a)),
    g(a) = N/(1+N) * (1+r*a)/(1+a),   N = r*a*(1+kappa+kappa*a),
and hysteresis occurs when S is below S_c.
Symbols: p reactive-gas pressure; a = p/p_a, reduced pressure, where p_a is
the pressure at which half of the target is compound; r = compound yield /
metal yield; kappa = stick_c*area_c/(stick_t*area_t); t = target,
c = collector; theta = compound fraction of a surface; NU = gas molecules
bound per compound unit (1/2 for TiN and N2). SI units inside, engineering
units in the printout.
"""
from dataclasses import dataclass, replace
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

E = const.e
TEMP = 300.0
KT = const.k * TEMP
MASS = 28.014 * const.atomic_mass
NU = 0.5
FLUX_PER_PA = 1 / np.sqrt(2 * np.pi * MASS * KT)
QUARTER_SPEED = np.sqrt(KT / (2 * np.pi * MASS))
SCCM = 1e-6 * const.atm / (const.k * 273.15) / 60   # molecules per second
MTORR = const.torr * 1e-3
LITRE = 1e-3
CM2 = 1e-4


@dataclass(frozen=True)
class Chamber:
    stick_t: float
    stick_c: float
    area_t: float
    area_c: float
    ion_density: float      # A/m^2
    yield_m: float
    yield_c: float
    volume: float = 0.03    # m^3
    sites: float = 1e19     # surface sites per m^2


def rates(state, flow, speed, c):
    """Time derivatives of (theta_t, theta_c, pressure in mPa)."""
    tt, tc, x = state
    p = 1e-3 * x
    flux = p * FLUX_PER_PA
    ions = c.ion_density / E
    d_tt = (c.stick_t * flux * (1 - tt) / NU - ions * c.yield_c * tt) / c.sites
    landing = c.yield_c * tt * (1 - tc) - c.yield_m * (1 - tt) * tc
    d_tc = (c.stick_c * flux * (1 - tc) / NU
            + c.area_t / c.area_c * ions * landing) / c.sites
    uptake = flux * (c.stick_t * (1 - tt) * c.area_t
                     + c.stick_c * (1 - tc) * c.area_c)
    d_p = (flow - speed * p / KT - uptake) * KT / c.volume
    return d_tt, d_tc, 1e3 * d_p


def steady_surfaces(p, c):
    """Coverages and uptake from the raw balances, each linear in its own theta."""
    x = 1e3 * p
    f0, f1 = rates((0.0, 0.0, x), 0, 0, c)[0], rates((1.0, 0.0, x), 0, 0, c)[0]
    tt = f0 / (f0 - f1)
    f0, f1 = rates((tt, 0.0, x), 0, 0, c)[1], rates((tt, 1.0, x), 0, 0, c)[1]
    tc = f0 / (f0 - f1)
    uptake = p * FLUX_PER_PA * (c.stick_t * (1 - tt) * c.area_t
                                + c.stick_c * (1 - tc) * c.area_c)
    return tt, tc, uptake


def ratios(c):
    return (c.yield_c / c.yield_m,
            c.stick_c * c.area_c / (c.stick_t * c.area_t))


def pressure_unit(c):
    return NU * c.ion_density * c.yield_c / (E * c.stick_t * FLUX_PER_PA)


def uptake_unit(c):
    return NU * c.ion_density * c.area_t * c.yield_m / E


def g(a, r, kappa):
    n = r * a * (1 + kappa + kappa * a)
    return n / (1 + n) * (1 + r * a) / (1 + a)


def g_slope(a, r, kappa):
    n = r * a * (1 + kappa + kappa * a)
    dn = r * (1 + kappa + 2 * kappa * a)
    return (dn * (1 + r * a) / ((1 + n) ** 2 * (1 + a))
            - n * (1 - r) / ((1 + n) * (1 + a) ** 2))


def steepest_fall(r, kappa):
    grid = np.logspace(-6, 4, 8001)
    k = int(np.argmin(g_slope(grid, r, kappa)))
    k = min(max(k, 1), len(grid) - 2)
    best = minimize_scalar(lambda a: g_slope(a, r, kappa), method="bounded",
                           bounds=(grid[k - 1], grid[k + 1]),
                           options={"xatol": 1e-10})
    return best.x, -best.fun


def critical_speed(c):
    r, kappa = ratios(c)
    return c.stick_t * c.area_t / r * QUARTER_SPEED * steepest_fall(r, kappa)[1]


def direct_critical_speed(c):
    """Largest -kT dG/dp by finite differences of the raw balances."""
    p = pressure_unit(c) * np.logspace(-3, 4, 7001)
    h = 1e-4 * p
    slope = (steady_surfaces(p + h, c)[2] - steady_surfaces(p - h, c)[2]) / (2 * h)
    return np.max(-slope) * KT


def roots_on_grid(func):
    grid = np.logspace(-4, 4, 8001)
    vals = func(grid)
    return [brentq(func, grid[i], grid[i + 1], xtol=1e-13)
            for i in np.nonzero(vals[:-1] * vals[1:] < 0)[0]]


def total_flow(a, speed, c):
    return uptake_unit(c) * g(a, *ratios(c)) + speed * a * pressure_unit(c) / KT


def fold_points(speed, c):
    s = speed * pressure_unit(c) / (KT * uptake_unit(c))
    return roots_on_grid(lambda a: g_slope(a, *ratios(c)) + s)


def steady_states(flow, speed, c):
    return roots_on_grid(lambda a: total_flow(a, speed, c) / flow - 1)


def relax(start, flow, speed, c, hold):
    sol = solve_ivp(lambda t, y: rates(y, flow, speed, c), (0, hold), start,
                    method="LSODA", rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[:, -1]


def corner_results(flow, speed, c, hold=5000.0):
    """Reduced pressures reached from the clean and from the poisoned start."""
    clean = relax([0.0, 0.0, 0.0], flow, speed, c, hold)
    full = relax([1.0, 1.0, 1e3 * flow * KT / speed], flow, speed, c, hold)
    return [1e-3 * y[2] / pressure_unit(c) for y in (clean, full)]


def site_simulation(a, r, kappa, n=300, events=800000):
    """Random ion and gas hits on single sites; sputtered units build a film."""
    rng = np.random.default_rng(7)
    w = np.array([1.0, r * a, kappa * r * a])
    kinds = rng.choice(3, size=events, p=w / w.sum()).tolist()
    site = rng.integers(n, size=events).tolist()
    land = rng.integers(n, size=events).tolist()
    chance = rng.random(events).tolist()
    target, film = [0] * n, [0] * n
    n_t = n_c = sum_t = sum_c = taken = 0
    buried = [0, 0]
    burn = events // 5
    for k in range(events):
        if k == burn:
            sum_t = sum_c = taken = 0
            buried = [0, 0]
        i, j = site[k], land[k]
        if kinds[k] == 0:
            unit = target[i]
            if unit == 0 or chance[k] < r:
                target[i] = 0          # fresh metal is exposed
                n_t -= unit
                buried[film[j]] += 1   # the old film surface is covered
                n_c += unit - film[j]
                film[j] = unit
        elif kinds[k] == 1:
            if target[i] == 0:
                target[i] = 1
                n_t += 1
                taken += 1
        elif film[j] == 0:
            film[j] = 1
            n_c += 1
            taken += 1
        sum_t += n_t
        sum_c += n_c
    m = events - burn
    return (sum_t / m / n, sum_c / m / n, taken * w.sum() / m,
            buried[1] / sum(buried))


# ---- example: TiN from a Ti magnetron target, rough typical parameters ----
ti = Chamber(stick_t=0.5, stick_c=0.5, area_t=100 * CM2, area_c=2000 * CM2,
             ion_density=2.0 / (100 * CM2), yield_m=0.5, yield_c=0.1)
r, kappa = ratios(ti)
p_a, g_unit = pressure_unit(ti), uptake_unit(ti)
a_steep, fall = steepest_fall(r, kappa)
s_crit = critical_speed(ti)
bound = ti.stick_t * ti.area_t * QUARTER_SPEED * (1 / r - 1)

# ---- surface balances against the site-by-site simulation ----
sim = site_simulation(1.0, r, kappa)
tt1, tc1, up1 = steady_surfaces(p_a, ti)
assert abs(sim[0] - tt1) < 0.02 and abs(sim[1] - tc1) < 0.02
assert abs(sim[2] / (up1 / g_unit) - 1) < 0.03   # counting noise near 1 percent
assert abs(sim[3] - sim[1]) < 0.01

# ---- closed form of the uptake and critical speed against raw balances ----
a_test = np.logspace(-3, 3, 200)
assert np.allclose(steady_surfaces(a_test * p_a, ti)[2],
                   g_unit * g(a_test, r, kappa), rtol=1e-9)
s_direct = direct_critical_speed(ti)
assert abs(s_direct / s_crit - 1) < 1e-4
s_triple = direct_critical_speed(replace(ti, ion_density=3 * ti.ion_density))
assert abs(s_triple / s_crit - 1) < 1e-4

# ---- a falling uptake exists exactly when the compound yield is lower ----
rng = np.random.default_rng(3)


def random_chamber(r_low, r_high):
    return replace(ti, yield_c=ti.yield_m * rng.uniform(r_low, r_high),
                   area_c=ti.area_t * rng.uniform(2, 40),
                   stick_t=rng.uniform(0.2, 1), stick_c=rng.uniform(0.2, 1),
                   volume=10 ** rng.uniform(-3, 0))


for _ in range(30):
    low, high = random_chamber(0.05, 0.9), random_chamber(1.0, 3.0)
    grid = np.logspace(-3, 3, 800)
    assert np.min(np.diff(steady_surfaces(grid * pressure_unit(low), low)[2])) < 0
    assert np.min(np.diff(steady_surfaces(grid * pressure_unit(high), high)[2])) > 0
    r_low = ratios(low)[0]
    limit = low.stick_t * low.area_t * QUARTER_SPEED * (1 / r_low - 1)
    assert 0 < direct_critical_speed(low) < limit
assert 0.99 < steepest_fall(r, 1e12)[1] / (1 - r) < 1

# ---- stability: largest eigenvalue against the slope of flow with pressure ----
n_stable = n_unstable = 0
for _ in range(400):
    c = random_chamber(0.08, 0.7)
    speed = critical_speed(c) * 10 ** rng.uniform(-1.7, 0.3)
    p = pressure_unit(c) * 10 ** rng.uniform(-1, 1)
    tt, tc, up = steady_surfaces(p, c)
    state = np.array([tt, tc, 1e3 * p])
    flow = up + speed * p / KT
    jac = np.empty((3, 3))
    for k, h in enumerate((1e-4, 1e-4, 1e-4 * state[2])):
        step = np.zeros(3)
        step[k] = h
        jac[:, k] = (np.array(rates(state + step, flow, speed, c))
                     - np.array(rates(state - step, flow, speed, c))) / (2 * h)
    assert np.min(jac - np.diag(np.diag(jac))) >= 0
    h = 1e-4 * p
    slope = speed + KT * (steady_surfaces(p + h, c)[2]
                          - steady_surfaces(p - h, c)[2]) / (2 * h)
    if abs(slope) < 1e-3 * speed:
        continue                      # too close to a fold to read a sign
    eig = np.linalg.eigvals(jac)
    top = eig[np.argmax(eig.real)]
    assert abs(top.imag) < 1e-7 * np.max(np.abs(eig))
    assert (top.real < 0) == (slope > 0)
    n_stable += slope > 0
    n_unstable += slope < 0
assert n_stable > 20 and n_unstable > 20

# ---- threshold: time integration just below and just above S_c ----
below, above = 0.95 * s_crit, 1.05 * s_crit
near_folds = fold_points(below, ti)
assert len(near_folds) == 2 and len(fold_points(above, ti)) == 0
mid_near = np.mean([total_flow(a, below, ti) for a in near_folds])
ends_below = corner_results(mid_near, below, ti)
roots_below = steady_states(mid_near, below, ti)
assert len(roots_below) == 3
assert np.allclose(ends_below, [roots_below[0], roots_below[2]], rtol=1e-3)
for flow in np.linspace(0.8, 1.2, 9) * total_flow(a_steep, above, ti):
    ends_above = corner_results(flow, above, ti)
    assert abs(ends_above[0] / ends_above[1] - 1) < 1e-3
ends_above = corner_results(total_flow(a_steep, above, ti), above, ti)

# ---- slow flow sweeps at a low and at a high pumping speed ----
slow, fast = 100 * LITRE, 500 * LITRE
folds = fold_points(slow, ti)
assert len(folds) == 2
q_up, q_down = [total_flow(a, slow, ti) for a in folds]


def sweep(flows, speed):
    state, up, down = [0.0, 0.0, 0.0], [], []
    for q in flows:
        state = relax(state, q, speed, ti, 500.0)
        up.append(state[2])
    for q in flows[::-1]:
        state = relax(state, q, speed, ti, 500.0)
        down.append(state[2])
    return np.array(up), np.array(down[::-1])


flows = np.linspace(0.9 * q_down, 1.05 * q_up, 50)
step = flows[1] - flows[0]
up, down = sweep(flows, slow)
k_up, k_down = int(np.argmax(np.diff(up))), int(np.argmax(np.diff(down)))
jump_up, jump_down = flows[k_up] + step / 2, flows[k_down] + step / 2
assert abs(jump_up - q_up) < 1.5 * step and abs(jump_down - q_down) < 1.5 * step
up_f, down_f = sweep(np.linspace(0.5, 8, 30) * SCCM, fast)
gap_fast = np.max(np.abs(up_f / down_f - 1))
assert gap_fast < 1e-3

q_mid = 0.5 * (q_up + q_down)
three = steady_states(q_mid, slow, ti)
assert len(three) == 3
ends = corner_results(q_mid, slow, ti)
assert np.allclose(ends, [three[0], three[2]], rtol=1e-3)
one = steady_states(q_mid, fast, ti)
assert len(one) == 1

# ---- size of neglected effects, with the example's own numbers ----
P_ARGON = 4 * MTORR
# nitrogen share of the ions taken equal to its share of the gas
implant = (ti.ion_density / E) / (P_ARGON * ti.stick_t * FLUX_PER_PA)


def varied_speed(redeposit=0.0, gam_m=0.0, gam_c=0.0, extra=0.0):
    """S_c with redeposition, changing ion current and ion implantation.

    The one-layer redeposition term buries compound for good, so nitrogen is
    not conserved; with nitrogen conserved, even redeposition leaves S_c
    unchanged. Implanted nitrogen is counted on metal sites only. Sputter
    yields are held fixed.
    """
    th = np.linspace(1e-4, 0.999, 40001)
    ions = ti.ion_density / E * (1 + gam_m) / (1 + gam_m + (gam_c - gam_m) * th)
    stick = ti.stick_t * (1 + extra)
    loss = th * (ti.yield_c + redeposit * (1 - th) * (ti.yield_m - ti.yield_c))
    flux = NU * ions * loss / (stick * (1 - th))
    sent = (1 - redeposit) * ti.area_t * ions
    gain = ti.stick_c * flux * ti.area_c / NU + sent * ti.yield_c * th
    tc = gain / (gain + sent * ti.yield_m * (1 - th))
    uptake = flux * (stick * (1 - th) * ti.area_t
                     + ti.stick_c * (1 - tc) * ti.area_c)
    return np.max(-np.gradient(uptake, flux / FLUX_PER_PA)) * KT


assert abs(varied_speed() / s_crit - 1) < 1e-3
s_implant = varied_speed(extra=implant)
s_redep = varied_speed(redeposit=0.1)
s_gamma = varied_speed(gam_m=0.10, gam_c=0.05)
s_all = varied_speed(0.1, 0.10, 0.05, implant)


def uneven_speed(weights):
    """S_c for a target of equal zones with unequal current densities."""
    p = p_a * np.logspace(-3, 3, 20001)
    metal = comp = 0.0
    for wgt in weights:
        th = (p / (wgt * p_a)) / (1 + p / (wgt * p_a))
        hits = wgt * ti.ion_density / E * ti.area_t / len(weights)
        metal = metal + hits * ti.yield_m * (1 - th)
        comp = comp + hits * ti.yield_c * th
    gas = ti.stick_c * p * FLUX_PER_PA * ti.area_c / NU
    tc = (gas + comp) / (gas + comp + metal)
    return np.max(-np.gradient(NU * tc * (metal + comp), p)) * KT


assert abs(uneven_speed([1.0, 1.0]) / s_crit - 1) < 1e-3
s_uneven = uneven_speed([1.5, 0.5])
s_hot = s_crit * np.sqrt(450 / TEMP)
tt_s, tc_s, up_s = steady_surfaces(a_steep * p_a, ti)
getter = ti.stick_c * (1 - tc_s) * ti.area_c * QUARTER_SPEED
m_ar = 39.948 * const.atomic_mass
reduced = MASS * m_ar / (MASS + m_ar)
DIAMETER, CROSS, PATH = 3.6e-10, 500 * CM2, 0.10
diffusion = (3 / (8 * P_ARGON / KT * DIAMETER ** 2)
             * np.sqrt(KT / (2 * np.pi * reduced)))
conductance = diffusion * CROSS / PATH

# ---- printout ----
print(f"Target, collector area: {ti.area_t/CM2:.0f}, {ti.area_c/CM2:.0f} cm2")
print(f"Ion current: {ti.ion_density*ti.area_t:.1f} A; gas {TEMP:.0f} K")
print(f"Sticking target, collector: {ti.stick_t}, {ti.stick_c}")
print(f"Yields metal, compound: {ti.yield_m}, {ti.yield_c} per ion")
print(f"Molecules per compound unit nu: {NU}")
print(f"Volume {ti.volume/LITRE:.0f} L; sites {ti.sites*CM2:.1e} per cm2")
print(f"Yield ratio r = {r:.2f}; kappa = {kappa:.1f}")
print(f"sqrt(kT/2 pi m) = {QUARTER_SPEED*CM2/LITRE:.2f} L/s per cm2")
print(f"Pressure at a=1: {p_a/MTORR:.4f} mTorr")
print(f"Uptake unit (g=1): {g_unit/SCCM:.3f} sccm")
print(f"a=1 balances: theta_t {tt1:.3f}, theta_c {tc1:.3f}, g {up1/g_unit:.3f}")
print(f"a=1 site run: theta_t {sim[0]:.3f}, theta_c {sim[1]:.3f}, g {sim[2]:.3f}")
print(f"a=1 site run: buried compound fraction {sim[3]:.3f}")
print(f"Steepest fall: a = {a_steep:.3f}, max(-g') = {fall:.4f}")
print(f"  there p = {a_steep*p_a/MTORR:.4f} mTorr, uptake {up_s/SCCM:.3f} sccm")
print(f"  there theta_t = {tt_s:.3f}, theta_c = {tc_s:.3f}")
print(f"Critical speed, formula: {s_crit/LITRE:.1f} L/s = {s_crit:.4f} m3/s")
print(f"Critical speed, finite differences: {s_direct/LITRE:.1f} L/s")
print(f"Same at three times the current: {s_triple/LITRE:.1f} L/s")
print(f"Upper bound for any collector: {bound/LITRE:.0f} L/s")
print(f"Stability samples: {n_stable} stable, {n_unstable} unstable")
print(f"0.95 S_c, flow {mid_near/SCCM:.4f} sccm: clean start a={ends_below[0]:.3f},"
      f" poisoned a={ends_below[1]:.3f}")
print(f"1.05 S_c, flow {total_flow(a_steep, above, ti)/SCCM:.4f} sccm: clean start"
      f" a={ends_above[0]:.3f}, poisoned a={ends_above[1]:.3f}")
print(f"Low speed {slow/LITRE:.0f} L/s: folds at a = {folds[0]:.3f}, {folds[1]:.3f}")
print(f"  fold flows: up {q_up/SCCM:.3f}, down {q_down/SCCM:.3f} sccm")
print(f"  sweep jumps: up {jump_up/SCCM:.3f}, down {jump_down/SCCM:.3f} sccm"
      f" (step {step/SCCM:.3f})")
print(f"  states at {q_mid/SCCM:.3f} sccm (rate = metal flux / clean value):")
for name, a in zip(("metallic", "unstable", "poisoned"), three):
    th_t, th_c, _ = steady_surfaces(a * p_a, ti)
    print(f"   {name}: p {a*p_a/MTORR:.4f} mTorr, theta_t {th_t:.3f},"
          f" theta_c {th_c:.3f}, rate {(1+r*a)/(1+a):.3f}")
th_t, th_c, _ = steady_surfaces(one[0] * p_a, ti)
print(f"High speed {fast/LITRE:.0f} L/s, same flow: p {one[0]*p_a/MTORR:.4f} mTorr,"
      f" theta_t {th_t:.3f}, theta_c {th_c:.3f}")
print(f"  largest relative up/down sweep gap: {gap_fast:.0e}")
print(f"Neglected effects (argon {P_ARGON/MTORR:.0f} mTorr), S_c becomes:")
print(f"  N2 ions implanted, metal sites only, {implant:.3f} of sticking: {s_implant/LITRE:.0f} L/s")
print(f"  10 percent redeposition, buried nitrogen wrongly lost: {s_redep/LITRE:.0f} L/s")
print(f"  electron yield 0.10 metal, 0.05 nitride, sputter yields fixed: {s_gamma/LITRE:.0f} L/s")
print(f"  these three together, with the same nitrogen loss: {s_all/LITRE:.0f} L/s")
print(f"  half target at 1.5 J, half at 0.5 J: {s_uneven/LITRE:.0f} L/s")
print(f"  all gas at 450 K, pump inlet included: {s_hot/LITRE:.0f} L/s")
print(f"Collector getter speed at steepest fall: {getter/LITRE:.0f} L/s")
print(f"Continuum diffusive conductance, an overestimate ({CROSS/CM2:.0f} cm2, {PATH*100:.0f} cm, diameter"
      f" {DIAMETER*1e9:.2f} nm): {conductance/LITRE:.0f} L/s")
print(f"  getter speed / conductance: {getter/conductance:.2f}")
print("every check passed")
```

Output:

```
Target, collector area: 100, 2000 cm2
Ion current: 2.0 A; gas 300 K
Sticking target, collector: 0.5, 0.5
Yields metal, compound: 0.5, 0.1 per ion
Molecules per compound unit nu: 0.5
Volume 30 L; sites 1.0e+15 per cm2
Yield ratio r = 0.20; kappa = 20.0
sqrt(kT/2 pi m) = 11.90 L/s per cm2
Pressure at a=1: 0.0326 mTorr
Uptake unit (g=1): 6.969 sccm
a=1 balances: theta_t 0.500, theta_c 0.891, g 0.535
a=1 site run: theta_t 0.502, theta_c 0.891, g 0.536
a=1 site run: buried compound fraction 0.890
Steepest fall: a = 1.166, max(-g') = 0.0955
  there p = 0.0380 mTorr, uptake 3.618 sccm
  there theta_t = 0.538, theta_c = 0.912
Critical speed, formula: 284.3 L/s = 0.2843 m3/s
Critical speed, finite differences: 284.3 L/s
Same at three times the current: 284.3 L/s
Upper bound for any collector: 2381 L/s
Stability samples: 263 stable, 137 unstable
0.95 S_c, flow 4.3547 sccm: clean start a=0.854, poisoned a=1.634
1.05 S_c, flow 4.4329 sccm: clean start a=1.166, poisoned a=1.166
Low speed 100 L/s: folds at a = 0.680, 3.673
  fold flows: up 4.046, down 3.410 sccm
  sweep jumps: up 4.044, down 3.418 sccm (step 0.024)
  states at 3.728 sccm (rate = metal flux / clean value):
   metallic: p 0.0113 mTorr, theta_t 0.257, theta_c 0.659, rate 0.794
   unstable: p 0.0510 mTorr, theta_t 0.610, theta_c 0.943, rate 0.512
   poisoned: p 0.2296 mTorr, theta_t 0.876, theta_c 0.996, rate 0.299
High speed 500 L/s, same flow: p 0.0089 mTorr, theta_t 0.214, theta_c 0.590
  largest relative up/down sweep gap: 6e-15
Neglected effects (argon 4 mTorr), S_c becomes:
  N2 ions implanted, metal sites only, 0.163 of sticking: 300 L/s
  10 percent redeposition, buried nitrogen wrongly lost: 275 L/s
  electron yield 0.10 metal, 0.05 nitride, sputter yields fixed: 266 L/s
  these three together, with the same nitrogen loss: 275 L/s
  half target at 1.5 J, half at 0.5 J: 251 L/s
  all gas at 450 K, pump inlet included: 348 L/s
Collector getter speed at steepest fall: 1050 L/s
Continuum diffusive conductance, an overestimate (500 cm2, 10 cm, diameter 0.36 nm): 1745 L/s
  getter speed / conductance: 0.60
every check passed
```
